**Thermal conductivity of a mixed crystal: limits, scaling and crossovers**

Dear colleague,

For your In$_x$Ga$_{1-x}$As film with $x=$ 0.53, the competition between Umklapp and mass-disorder scattering reduces to one number, $u$.

**Premises**

- Three Debye branches share one sound speed $v$ and carry classical heat, $k_B$ per mode.
- All scattering is resistive, with rate $\tau^{-1}=B\omega^2+A\omega^4$. The Umklapp coefficient $B$ is proportional to $T$ and independent of disorder.
- Klemens' point-defect law gives $A=\Omega_0\Gamma/(4\pi v^3)$, where $\Omega_0$ is the volume per atom and $\Gamma$ the mass-disorder parameter.
- There is no boundary scattering, and bond disorder is left out.

The kinetic formula then gives

$$\kappa=\frac{k_B}{2\pi^2v}\int_0^{\omega_D}\frac{d\omega}{B+A\omega^2}=\kappa_0\,\frac{\arctan u}{u},\qquad \kappa_0=\frac{k_B\omega_D}{2\pi^2vB},\qquad u=\omega_D\sqrt{A/B}.$$

Here $\kappa_0$ is the conductivity of the disorder-free host. Eliminating $B$ and using $\hbar\omega_D=k_B\theta_D$,

$$u^2=\frac{\pi^2\theta_D\Omega_0\Gamma\kappa_0}{hv^2}.$$

**Dimensional analysis**

The six quantities $\kappa_0,\theta_D,\Omega_0,v,h,k_B$ span four dimensions, so they form two independent groups: $\theta_D\Omega_0\kappa_0/(hv^2)$ and $k_B\theta_D\Omega_0^{1/3}/(hv)$. Counting three modes per atom sets $\omega_D=v(6\pi^2/\Omega_0)^{1/3}$, which fixes the second group at $(3/4\pi)^{1/3}$. Hence

$$u^2=\pi^2\left(\frac{3}{4\pi}\right)^{1/3}\frac{\Gamma\kappa_0\Omega_0^{2/3}}{k_Bv}.$$

Planck's constant has cancelled, as it must for classical modes. Since $\kappa_0\propto1/T$, weak disorder, high temperature, a poorly conducting host, small atomic volume and fast sound all lower $u$. The opposite changes raise it.

**Small $u$**

Inverting $\arctan u/u=1-u^2/3+u^4/5-\dots$ gives the thermal resistivity

$$\frac1\kappa=\frac1{\kappa_0}\left(1+\frac{u^2}{3}-\frac{4u^4}{45}+\dots\right).$$

The leading added resistivity, $W_1=\pi^2\theta_D\Omega_0\Gamma/(3hv^2)$, is linear in $\Gamma$ and independent of $T$.

**Large $u$**

From $\arctan u=\pi/2-\arctan(1/u)$,

$$\kappa=\kappa_0\left(\frac{\pi}{2u}-\frac1{u^2}+\frac1{3u^4}-\dots\right).$$

The first term, $\kappa_\infty=\pi\kappa_0/(2u)$, scales as $(\Gamma T)^{-1/2}$. The second equals $-1/(3W_1)$, so it shifts $\kappa$ by an amount independent of $T$.

The exponents below hold with the other listed parameters fixed; $\kappa_r$ is the host conductivity at a reference temperature $T_r$, so that $\kappa_0=\kappa_rT_r/T$.

| Parameter | $W_1$ (small $u$) | $\kappa_\infty$ (large $u$) |
|---|---|---|
| $\Gamma$ | $1$ | $-1/2$ |
| $T$ | $0$ | $-1/2$ |
| $\kappa_r$ | $0$ | $1/2$ |
| $v$ | $-1$ | $1/2$ |
| $\Omega_0$ | $2/3$ | $-1/3$ |

**Crossovers**

The two rates are equal at $\omega_D/u$. This frequency enters the Debye spectrum at $u=1$, which I take as the crossover. The leading asymptotes of $\kappa$ meet slightly later, at $u=\pi/2$, where $\kappa/\kappa_0=$ 0.639.

**Numbers for your composition**

I give each species one mass: 114.818 amu for In, 69.723 amu for Ga and 74.922 amu for As. Random mixing affects half the sites. For acoustic motion that displaces both sublattices equally,

$$\Gamma=\frac{x(1-x)(M_{In}-M_{Ga})^2}{2\bar M^2},\qquad \bar M=\frac{xM_{In}+(1-x)M_{Ga}+M_{As}}2.$$

The other inputs are assumed model parameters: $v=$ 3000 m/s, $\Omega_0=$ 0.026 nm³ and $\kappa_r=$ 20 W/(m K) at $T_r=$ 600 K. I evaluate the model at $T=T_r$.

| Model result | Value |
|---|---|
| $\theta_D$ | 301 K |
| $\Gamma$ | 0.0357 |
| $u$ | 3.04 |
| $\kappa$ | 8.24 W/(m K) |
| $\kappa_\infty$ | 10.3 W/(m K) |
| $\kappa_\infty-1/(3W_1)$ | 8.17 W/(m K) |
| $1/(1/\kappa_0+W_1)$ | 4.90 W/(m K) |

The model alloy lies on the large-$u$ side. Its two-term expansion is closer to the full result than the linear resistivity law is.

At this temperature the crossover disorder is $\Gamma_c=\Gamma/u^2=$ 0.00385. If $v$, $\Omega_0$ and $\kappa_0$ are held fixed along the composition series, $\Gamma(x)=\Gamma_c$ is a quadratic equation with roots $x=$ 0.0205 and $x=$ 0.965. Between them $u>1$. At your composition, heating would bring $u$ down to 1 at $Tu^2=$ 5550 K, a formal extrapolation of the model.

The classical premise can be corrected too. The heat capacity per mode is $k_B[1-(\hbar\omega/k_BT)^2/12+\dots]$. With $B$ unchanged and $\kappa_0$ still defined classically, this gives

$$\delta\kappa=-\kappa_0\frac{\theta_D^2}{12T^2}\,\frac{1-\arctan u/u}{u^2},$$

or −0.0267 W/(m K) here.

**What to extract from your data**

Within the classical model, the local exponents are

$$-\frac{\partial\ln\kappa}{\partial\ln T}=\frac{1+q}2,\qquad -\frac{\partial\ln\kappa}{\partial\ln\Gamma}=\frac{1-q}2,\qquad q=\frac{u}{(1+u^2)\arctan u}.$$

For the parameters above they are 0.618 and 0.382. Their sum is 1 at every $u$, so measuring both slopes tests the model without a value for $\kappa_0$.